# Newton Solution of Steady Trap-Network Current with Exclusion: a numerical check

```python
"""
Steady electron current through a random trap network with exclusion.

Result under test: the mean-field balance
    F_i = In_i (1-f_i) - Out_i f_i = 0,
    In_i = sum_j W_ji f_j + G_i,   Out_i = sum_j W_ij (1-f_j) + L_i
has one root in the unit box; safeguarded Newton iteration finds it; and with
detailed balance and equal electrode Fermi levels the root is Fermi-Dirac and
carries no current.
f: occupations, W[i,j]: hopping rate i->j (1/s), G, L: capture from and
emission to the electrodes (1/s).  Energies in eV, lengths in nm.
Positive current: electrons going from cathode (z=0) to anode (z=THICK).
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import expm
from scipy.special import expit, ive

Q = sc.e
KB = sc.k / sc.e
# rough typical values for a hafnia capacitor with TiN-like electrodes
THICK, SIDE, NTRAP = 10.0, 20.0, 100
BARRIER, DEPTH, SPREAD = 2.0, 1.8, 0.2
MASS, PHONON, HUANG = 0.15, 0.07, 15.0
ATTEMPT, TEMP, BIAS = 1e13, 300.0, 2.0
EPS_STATIC, EPS_OPT = 30.0, 4.0
POLAR, SCREEN = 20.0, 0.01          # uC/cm2, nm (vacuum-equivalent length)
WAVE = np.sqrt(2 * sc.m_e * Q) / sc.hbar * 1e-9    # 1/(nm sqrt(eV))
KAPPA = WAVE * np.sqrt(MASS * DEPTH)
COUL = Q / (4 * np.pi * sc.epsilon_0) * 1e9         # eV nm
TO_J = Q / (SIDE**2 * 1e-14)                         # (1/s) -> A/cm2


def lineshape(delta, huang, temp):
    """Thermal Franck-Condon weight for an energy change delta (final-initial)."""
    n = 1 / np.expm1(PHONON / (KB * temp))
    x = 2 * huang * np.sqrt(n * (n + 1))
    pref = np.exp(x - huang * (2 * n + 1) - delta / (2 * KB * temp))
    return pref * ive(np.abs(delta) / PHONON, x)


TABLES = {}


def capture(energy, temp):
    """Electrode capture integral for a level at energy above the Fermi level."""
    if temp not in TABLES:
        step = 0.02
        k_metal, k_trap = np.arange(-250, 226), np.arange(-180, 211)
        low = k_trap[0] - k_metal[-1]
        high = k_trap[-1] - k_metal[0]
        shape = lineshape(np.arange(low, high + 1) * step, HUANG, temp)
        filled = expit(-k_metal * step / (KB * temp))
        total = (filled * shape[k_trap[:, None] - k_metal - low]).sum(1)
        TABLES[temp] = CubicSpline(k_trap * step, np.log(total * step / PHONON))
    return np.exp(TABLES[temp](energy))


def lateral_offsets(pos, side):
    d = pos[:, None, :] - pos[None, :, :]
    d[..., :2] -= side * np.round(d[..., :2] / side)
    return d


def make_traps(rng, count, side):
    """Random sites at least 0.5 nm apart and 0.5 nm from the electrodes."""
    sites = []
    while len(sites) < count:
        new = np.array([*rng.uniform(0, side, 2), rng.uniform(0.5, THICK - 0.5)])
        gaps = [new - s for s in sites]
        for g in gaps:
            g[:2] -= side * np.round(g[:2] / side)
        if all(g @ g > 0.25 for g in gaps):
            sites.append(new)
    levels = BARRIER - DEPTH + SPREAD * rng.standard_normal(count)
    return np.array(sites), levels, side


def build(traps, bias, temp=TEMP, depol=0.0, shift=0.0):
    """All rates; depol is an interior counter-field in V/nm."""
    pos, levels, side = traps
    z, kt = pos[:, 2], KB * temp
    energy = levels - bias * z / THICK + depol * (z - THICK / 2) + shift
    dist = np.sqrt((lateral_offsets(pos, side)**2).sum(-1))
    hop = ATTEMPT * np.exp(-2 * KAPPA * dist)
    hop = hop * lineshape(energy[None, :] - energy[:, None], 2 * HUANG, temp)
    np.fill_diagonal(hop, 0.0)
    gl = ATTEMPT * np.exp(-2 * KAPPA * z) * capture(energy, temp)
    gr = ATTEMPT * np.exp(-2 * KAPPA * (THICK - z)) * capture(energy + bias, temp)
    ll, lr = gl * np.exp(energy / kt), gr * np.exp((energy + bias) / kt)
    return SimpleNamespace(W=hop, G=gl + gr, L=ll + lr, gl=gl, gr=gr, ll=ll, lr=lr,
                           E=energy, z=z, dist=dist, kt=kt, bias=bias)


def in_out(net, f):
    return net.W.T @ f + net.G, net.W @ (1 - f) + net.L


def residual(net, f):
    a, b = in_out(net, f)
    return a * (1 - f) - b * f


def jacobian(net, f):
    a, b = in_out(net, f)
    jac = net.W.T * (1 - f)[:, None] + net.W * f[:, None]
    np.fill_diagonal(jac, -(a + b))
    return jac


def sweep(net, f):
    f = f.copy()
    for i in range(len(f)):
        a = net.W[:, i] @ f + net.G[i]
        b = net.W[i] @ (1 - f) + net.L[i]
        f[i] = a / (a + b)
    return f


def solve(net, start=None):
    """Sweep + damped Newton cycles, then four plain Newton steps."""
    f = np.full(len(net.G), 0.5) if start is None else start.copy()
    history = []
    for _ in range(1000):
        f = sweep(net, f)
        res = residual(net, f)
        size = np.abs(res).sum()
        history.append(size)
        traffic = sum(in_out(net, f))
        if np.max(np.abs(res) / traffic) < 1e-7 or size < 1e-14 * traffic.sum():
            break
        step = np.linalg.solve(jacobian(net, f), -res)
        for t in 0.5**np.arange(7):
            trial = np.clip(f + t * step, 0, 1)
            if np.abs(residual(net, trial)).sum() <= (1 - t / 4) * size:
                f = trial
                break
    else:
        raise AssertionError("no convergence")
    for _ in range(4):
        step = np.linalg.solve(jacobian(net, f), -residual(net, f))
        f = np.clip(f + step, 0, 1)
        history.append(np.abs(residual(net, f)).sum())
    assert np.max(np.abs(step)) < 1e-6      # rounding floor of the linear solve
    return f, history


def current(net, f, pair=None):
    """Electrons per second through the midplane; pair = <n_i (1-n_j)>."""
    pair = np.outer(f, 1 - f) if pair is None else pair
    left = net.z < THICK / 2
    right = ~left
    flow = net.W * pair
    total = flow[np.ix_(left, right)].sum() - flow[np.ix_(right, left)].sum()
    total += (net.gl * (1 - f) - net.ll * f)[right].sum()
    return total - (net.gr * (1 - f) - net.lr * f)[left].sum()


def exact_state(net):
    """Stationary many-electron distribution by subtraction-free elimination."""
    n = len(net.G)
    states = np.arange(2**n)
    occ = (states[:, None] >> np.arange(n)) & 1
    gen = np.zeros((2**n, 2**n))
    for i in range(n):
        empty, full = states[occ[:, i] == 0], states[occ[:, i] == 1]
        gen[empty, empty + 2**i] += net.G[i]
        gen[full, full - 2**i] += net.L[i]
        for j in range(n):
            if i != j:
                s = states[(occ[:, i] == 1) & (occ[:, j] == 0)]
                gen[s, s - 2**i + 2**j] += net.W[i, j]
    for k in range(2**n - 1, 0, -1):
        gen[:k, k] /= gen[k, :k].sum()
        gen[:k, :k] += np.outer(gen[:k, k], gen[k, :k])
    prob = np.zeros(2**n)
    prob[0] = 1.0
    for k in range(1, 2**n):
        prob[k] = prob[:k] @ gen[:k, k]
    return prob / prob.sum(), occ


# ---- line shape against explicit displaced-oscillator overlaps
kt = KB * TEMP
dim = 160
raising = np.diag(np.sqrt(np.arange(1, dim)), -1)
overlap2 = expm(np.sqrt(HUANG) * (raising - raising.T))**2
start_n = np.arange(41)
weight = np.exp(-start_n * PHONON / kt) * -np.expm1(-PHONON / kt)
for emitted in (-3, 0, 4, 12, 20):
    ok = start_n + emitted >= 0
    direct = (weight[ok] * overlap2[start_n[ok] + emitted, start_n[ok]]).sum()
    assert abs(lineshape(-emitted * PHONON, HUANG, TEMP) / direct - 1) < 1e-6

# ---- electrode emission integrated separately obeys detailed balance
grid = np.arange(-5, 5, 0.005)
for level in (-0.33, 0.21, 0.87):
    emit = (expit(grid / kt) * lineshape(grid - level, HUANG, TEMP)).sum()
    emit *= 0.005 / PHONON
    # tolerance: spline interpolation of the capture table
    assert abs(capture(level, TEMP) * np.exp(level / kt) / emit - 1) < 1e-4

# ---- main network at full bias
rng = np.random.default_rng(7)
traps = make_traps(rng, NTRAP, SIDE)
net = build(traps, BIAS)
f_on, history = solve(net)
i_on = current(net, f_on)
contact_l = (net.gl * (1 - f_on) - net.ll * f_on).sum()
contact_r = -(net.gr * (1 - f_on) - net.lr * f_on).sum()
assert i_on > 0
assert max(abs(contact_l / i_on - 1), abs(contact_r / i_on - 1)) < 1e-5

# ---- Jacobian, column sums, exact quadratic law along the Newton direction
f_try = rng.uniform(0.05, 0.95, NTRAP)
jac = jacobian(net, f_try)
numeric = np.empty_like(jac)
for j in range(NTRAP):
    h = np.zeros(NTRAP)
    h[j] = 0.05
    numeric[:, j] = (residual(net, f_try + h) - residual(net, f_try - h)) / 0.1
assert np.max(np.abs(numeric - jac)) < 1e-10 * np.max(np.abs(jac))
assert np.max(np.abs(numeric.sum(0) + net.G + net.L)) < 1e-10 * np.max(np.abs(jac))
res = residual(net, f_try)
step = np.linalg.solve(jac, -res)
for t in (0.3, 1.0):
    law = (1 - t) * res + t**2 * step * ((net.W - net.W.T) @ step)
    scale = np.max(np.abs(jac)) * (1 + np.max(np.abs(step)))**2
    assert np.max(np.abs(residual(net, f_try + t * step) - law)) < 1e-10 * scale

# ---- residual certificate, at far and near points
for mix in (1.0, 1e-2, 1e-4):
    point = (1 - mix) * f_on + mix * rng.uniform(0, 1, NTRAP)
    size = np.abs(residual(net, point)).sum()
    assert ((net.G + net.L) * np.abs(point - f_on)).sum() <= size * (1 + 1e-6)
    at_contact = (net.gl * (1 - point) - net.ll * point).sum()
    assert abs(at_contact - contact_l) <= size * (1 + 1e-6)

# ---- sweeps bracket the root and never raise the residual
low, high = np.zeros(NTRAP), np.ones(NTRAP)
for _ in range(200):
    new_low, new_high = sweep(net, low), sweep(net, high)
    assert np.all(new_low >= low - 1e-12) and np.all(new_high <= high + 1e-12)
    for old, new in ((low, new_low), (high, new_high)):
        before, after = (np.abs(residual(net, g)).sum() for g in (old, new))
        assert after <= before + 1e-13 * sum(in_out(net, new)).sum()
    low, high = new_low, new_high
assert np.all(low <= f_on + 1e-8) and np.all(high >= f_on - 1e-8)
bracket_gap = np.max(high - low)

# ---- dissipated power equals bias times current, term by term nonnegative
a, b = in_out(net, f_on)
mu = net.E + kt * np.log(a / b)
flow = net.W * np.outer(f_on, 1 - f_on)
bond_power = np.triu((flow - flow.T) * (mu[:, None] - mu[None, :]))
left_power = (net.gl * (1 - f_on) - net.ll * f_on) * (0 - mu)
right_power = (net.gr * (1 - f_on) - net.lr * f_on) * (-BIAS - mu)
power = bond_power.sum() + left_power.sum() + right_power.sum()
assert abs(power / (BIAS * i_on) - 1) < 1e-5
assert min(bond_power.min(), left_power.min(), right_power.min()) > -1e-8 * power
hop_length = (bond_power * net.dist).sum() / bond_power.sum()

# ---- zero bias: Fermi-Dirac, no current; small bias: resistor network
net0 = build(traps, 0.0)
f_zero, _ = solve(net0)
i_zero = current(net0, f_zero)
fermi_error = np.max(np.abs(f_zero - expit(-net0.E / kt)))
tiny = 1e-3
i_pair = []
for v in (tiny, -tiny):
    small = build(traps, v)
    i_pair.append(current(small, solve(small)[0]))
slope = (i_pair[0] - i_pair[1]) / (2 * tiny)
assert fermi_error < 1e-7
assert abs(i_zero) < 1e-3 * abs(i_pair[0])
fd = expit(-net0.E / kt)
cond = net0.W * np.outer(fd, 1 - fd)
c_l, c_r = net0.gl * (1 - fd), net0.gr * (1 - fd)
lap = np.diag(cond.sum(1) + c_l + c_r) - cond
volt = np.linalg.solve(lap, c_l)
lhs = net0.z < THICK / 2
rhs = ~lhs
drop = cond * (volt[:, None] - volt[None, :])
network = drop[np.ix_(lhs, rhs)].sum() + (c_l * (1 - volt))[rhs].sum()
network = (network + (c_r * volt)[lhs].sum()) / kt
assert abs(slope / network - 1) < 3e-3     # cubic terms in bias/kT

# ---- polarization field: still no current at zero bias
depol = POLAR * 1e-2 / sc.epsilon_0 * 1e-9 * 2 * SCREEN
depol /= THICK + 2 * SCREEN * EPS_STATIC             # V/nm
net_p = build(traps, 0.0, depol=depol)
i_polar_zero = current(net_p, solve(net_p)[0])
assert abs(i_polar_zero) < 1e-3 * abs(i_pair[0])

# ---- two faulty rate models at zero bias drive a false current
bad = build(traps, 0.0)
bad.W = np.sqrt(bad.W * bad.W.T)
i_sym = current(bad, solve(bad)[0])
matrix = net0.W.T - np.diag(net0.W.sum(1) + net0.G + net0.L)
f_lin = np.linalg.solve(matrix, -net0.G)
i_noexcl = current(net0, f_lin, np.outer(f_lin, np.ones(NTRAP)))
assert min(abs(i_sym), abs(i_noexcl)) > 1e3 * abs(i_zero)

# ---- many-electron master equation for eight-trap cells of equal density
cell_side = np.sqrt(8 * SIDE**2 / NTRAP)
ratios = []
for seed in range(12):
    cell = make_traps(np.random.default_rng(100 + seed), 8, cell_side)
    c_net = build(cell, BIAS)
    prob, occ = exact_state(c_net)
    pair = (occ * prob[:, None]).T @ (1 - occ)
    i_exact = current(c_net, prob @ occ, pair)
    ratios.append(current(c_net, solve(c_net)[0]) / i_exact)
    if seed < 3:
        eq = build(cell, 0.0)
        prob, occ = exact_state(eq)
        fd8 = expit(-eq.E / kt)
        product = np.prod(np.where(occ == 1, fd8, 1 - fd8), axis=1)
        assert np.max(np.abs(prob - product)) < 1e-8
ratios = np.array(ratios)
assert np.max(np.abs(ratios - 1)) > 1e-3   # closure is approximate under bias

# ---- current-voltage points and spread over random draws of trap positions and levels
curve = []
for v in (0.5, 1.0, 1.5):
    n_v = build(traps, v)
    curve.append((v, current(n_v, solve(n_v)[0]) * TO_J))
curve.append((BIAS, i_on * TO_J))
spread = []
for seed in range(8):
    n_s = build(make_traps(np.random.default_rng(500 + seed), NTRAP, SIDE), BIAS)
    spread.append(current(n_s, solve(n_s)[0]) * TO_J)

# ---- neglected effects, and a higher temperature
polar_j = []
for sign in (1, -1):
    n_p = build(traps, BIAS, depol=sign * depol)
    polar_j.append(current(n_p, solve(n_p)[0]) * TO_J)
hot = build(traps, BIAS, temp=358.0)
j_hot = current(hot, solve(hot)[0]) * TO_J

off = lateral_offsets(traps[0], SIDE)
rho2 = (off[..., :2]**2).sum(-1)
np.fill_diagonal(rho2, 1.0)                # self terms are removed below
z = traps[0][:, 2]
kernel = np.zeros((NTRAP, NTRAP))
for m in range(-30, 31):
    kernel += 1 / np.sqrt(rho2 + (z[:, None] - z - 2 * m * THICK)**2)
    kernel -= 1 / np.sqrt(rho2 + (z[:, None] + z - 2 * m * THICK)**2)
np.fill_diagonal(kernel, 0.0)
kernel *= COUL / EPS_STATIC
shift, f_sc = np.zeros(NTRAP), f_on
for _ in range(70):
    n_c = build(traps, BIAS, shift=shift)
    f_sc, _ = solve(n_c, f_sc)
    change = kernel @ (f_sc - f_zero) - shift
    shift = shift + 0.12 * change
assert np.max(np.abs(change)) < 0.005
j_charge = current(n_c, f_sc) * TO_J

field = BIAS / THICK
tilted = 4 / 3 * WAVE * np.sqrt(MASS) / field
tilted *= DEPTH**1.5 - (DEPTH - field * hop_length)**1.5
tilt_factor = np.exp(2 * KAPPA * hop_length - tilted)
e_norm = np.linspace(-3, 4, 14001)
gap = np.maximum(BARRIER - e_norm, 0)
action = gap**1.5 - np.maximum(gap - BIAS, 0)**1.5
trans = np.exp(-4 / 3 * WAVE * np.sqrt(MASS) * action / field)
supply = np.logaddexp(0, -e_norm / kt) - np.logaddexp(0, -(e_norm + BIAS) / kt)
integral = (trans * supply).sum() * (e_norm[1] - e_norm[0]) * Q
j_direct = Q * sc.m_e * sc.k * TEMP / (2 * np.pi**2 * sc.hbar**3) * integral * 1e-4
lowering = 2 * np.sqrt(COUL / EPS_OPT * field)
j_pf = f_on.sum() * ATTEMPT * np.exp(-(DEPTH - lowering) / kt) * TO_J

# ---- numbers for the text
print(f"film thickness {THICK:.1f} nm, cell side {SIDE:.1f} nm, traps {NTRAP}")
print(f"trap density {NTRAP / (SIDE**2 * THICK) * 1e21:.2e} cm^-3")
print(f"barrier {BARRIER} eV, mean trap depth {DEPTH} eV, level spread {SPREAD} eV")
print(f"tunnel mass {MASS} m_e, decay constant kappa {KAPPA:.3f} nm^-1")
print(f"phonon {PHONON} eV, Huang-Rhys factor per trap {HUANG}, attempt {ATTEMPT:.0e} s^-1")
print(f"temperature {TEMP} K, kT {kt:.5f} eV, phonon number {1/np.expm1(PHONON/kt):.4f}")
print(f"static permittivity {EPS_STATIC}, optical {EPS_OPT} (relative)")
for delta in (0.0, -0.4):
    r = ATTEMPT * np.exp(-4 * KAPPA) * lineshape(delta, 2 * HUANG, TEMP)
    print(f"rate of a 2 nm hop with energy change {delta} eV: {r:.3e} s^-1")
print(f"bias {BIAS} V, field {field * 10:.2f} MV/cm")
print("residual norm per cycle, last 4 are plain Newton (s^-1), up to 12 shown:")
print("  " + " ".join(f"{h:.1e}" for h in history[-12:]))
print(f"number of sweep-Newton cycles {len(history) - 4}")
print(f"mean occupation at 0 V {f_zero.mean():.4f}, at {BIAS} V {f_on.mean():.4f}")
print(f"electron flow at {BIAS} V {i_on:.4e} s^-1 per cell")
print(f"certificate: residual norm / flow {history[-1] / i_on:.1e}")
print(f"bracket gap after 200 sweeps alone {bracket_gap:.2e} (occupation)")
print(f"power sum / (bias x flow) {power / (BIAS * i_on):.8f}")
print(f"dissipation-weighted hop length {hop_length:.2f} nm")
for v, j in curve:
    print(f"current density at {v:.1f} V: {j:.3e} A/cm2")
print(f"current density at 0 V: {i_zero * TO_J:.1e} A/cm2 (rounding)")
print(f"0 V with polarization field: {i_polar_zero * TO_J:.1e} A/cm2 (rounding)")
print(f"largest deviation from Fermi-Dirac at 0 V {fermi_error:.1e}")
print(f"current density at 1 mV: {i_pair[0] * TO_J:.3e} A/cm2")
print(f"small-bias slope: Newton {slope * TO_J:.4e}, network {network * TO_J:.4e} S/cm2")
print(f"false 0 V current, symmetrized hops: {i_sym * TO_J:.2e} A/cm2")
print(f"false 0 V current, no exclusion in hops: {i_noexcl * TO_J:.2e} A/cm2")
print(f"8 draws of trap positions and levels at {BIAS} V: min {min(spread):.2e}, median {np.median(spread):.2e}, "
      f"max {max(spread):.2e} A/cm2")
print(f"mean-field/many-electron current, 12 cells of 8 traps: min {ratios.min():.3f}, "
      f"median {np.median(ratios):.3f}, max {ratios.max():.3f}")
print(f"with self-consistent trapped charge: {j_charge:.3e} A/cm2")
print(f"largest trapped-charge level shift {np.max(np.abs(shift)):.3f} eV")
print(f"polarization {POLAR} uC/cm2, screening length {SCREEN} nm per electrode")
print(f"depolarization field {depol * 10:.3f} MV/cm")
print(f"polarization along / against applied field: {polar_j[0]:.2e} / {polar_j[1]:.2e} A/cm2")
print(f"barrier tilt multiplies the rate of a typical hop along the field, if it tunnels at the upstream level, by {tilt_factor:.2f}")
print(f"direct tunnelling plus thermionic emission, without image-force lowering of the barrier: {j_direct:.2e} A/cm2")
print(f"Poole-Frenkel lowering {lowering:.3f} eV, current if every trap had the mean depth (far too low for spread levels, where shallow traps dominate) {j_pf:.2e} A/cm2")
print(f"current density at 358 K and {BIAS} V: {j_hot:.3e} A/cm2")
print("finished without a failed check")
```

Printed output:

```
film thickness 10.0 nm, cell side 20.0 nm, traps 100
trap density 2.50e+19 cm^-3
barrier 2.0 eV, mean trap depth 1.8 eV, level spread 0.2 eV
tunnel mass 0.15 m_e, decay constant kappa 2.662 nm^-1
phonon 0.07 eV, Huang-Rhys factor per trap 15.0, attempt 1e+13 s^-1
temperature 300.0 K, kT 0.02585 eV, phonon number 0.0715
static permittivity 30.0, optical 4.0 (relative)
rate of a 2 nm hop with energy change 0.0 eV: 4.886e-01 s^-1
rate of a 2 nm hop with energy change -0.4 eV: 4.100e+02 s^-1
bias 2.0 V, field 2.00 MV/cm
residual norm per cycle, last 4 are plain Newton (s^-1), up to 12 shown:
  4.2e+04 3.5e+01 2.0e-01 8.8e-05 2.3e-09 1.9e-09 1.9e-09 1.9e-09
number of sweep-Newton cycles 4
mean occupation at 0 V 0.1529, at 2.0 V 0.3542
electron flow at 2.0 V 5.4317e+02 s^-1 per cell
certificate: residual norm / flow 3.4e-12
bracket gap after 200 sweeps alone 1.94e-16 (occupation)
power sum / (bias x flow) 1.00000000
dissipation-weighted hop length 2.99 nm
current density at 0.5 V: 6.180e-08 A/cm2
current density at 1.0 V: 7.675e-07 A/cm2
current density at 1.5 V: 5.140e-06 A/cm2
current density at 2.0 V: 2.176e-05 A/cm2
current density at 0 V: 1.0e-25 A/cm2 (rounding)
0 V with polarization field: -1.4e-25 A/cm2 (rounding)
largest deviation from Fermi-Dirac at 0 V 1.1e-16
current density at 1 mV: 2.150e-12 A/cm2
small-bias slope: Newton 2.1460e-09, network 2.1459e-09 S/cm2
false 0 V current, symmetrized hops: -7.51e-12 A/cm2
false 0 V current, no exclusion in hops: 1.15e-11 A/cm2
8 draws of trap positions and levels at 2.0 V: min 5.87e-06, median 1.93e-05, max 4.52e-05 A/cm2
mean-field/many-electron current, 12 cells of 8 traps: min 0.956, median 0.999, max 1.027
with self-consistent trapped charge: 2.412e-05 A/cm2
largest trapped-charge level shift 0.093 eV
polarization 20.0 uC/cm2, screening length 0.01 nm per electrode
depolarization field 0.426 MV/cm
polarization along / against applied field: 1.06e-05 / 4.24e-05 A/cm2
barrier tilt multiplies the rate of a typical hop along the field, if it tunnels at the upstream level, by 4.07
direct tunnelling plus thermionic emission, without image-force lowering of the barrier: 3.81e-09 A/cm2
Poole-Frenkel lowering 0.537 eV, current if every trap had the mean depth (far too low for spread levels, where shallow traps dominate) 8.48e-15 A/cm2
current density at 358 K and 2.0 V: 3.634e-05 A/cm2
finished without a failed check
```
